\section*{Polarization from Exchange Striction between G-Type Sublattices in Orthorhombic Ferrites, part 2}

In the ferrite $R$FeO$_3$ (cell edges $a,b,c$), isotropic exchange between rare-earth and iron spins produces a polarization $P_c$ along $c$ when both species have G-type order. How does it respond to fields and temperature, and how large is it? The exchange energy is
\begin{equation}
E_{RF}=\sum_{\langle j,i\rangle}J(r_{ji})\,\mathbf S_j\cdot\mathbf S_i ,
\label{eq:exchange}
\end{equation}
with $J>0$ antiferromagnetic. The staggered spins $\mathbf L_R,\mathbf L_F$ have magnitudes $S_R\sigma_R$, $S_F\sigma_F$ ($0\le\sigma_R,\sigma_F\le1$) and axes at angle $\theta$; $g=S_RS_F\sigma_R\sigma_F\cos\theta$.

In fractional coordinates, $R_1=(x,y,\frac14)$, $R_2=(\frac12-x,\frac12+y,\frac14)$, $R_3=(-x,-y,\frac34)$ and $R_4=(\frac12+x,\frac12-y,\frac34)$ have spin signs $\zeta=(+,-,-,+)$. The iron site $F_1=(\frac12,0,0)$ has sign $+$.

Rigid rare-earth, iron and oxygen sublattices move by $u_R,u_F,u_O$ along $c$; $q_R=u_R-u_O$, $q_F=u_F-u_O$. Per formula unit, of volume $V$, the energy is $\Lambda g(q_R-q_F)$ plus
\begin{equation}
U_{el}=\tfrac12K_Rq_R^2+\tfrac12K_Fq_F^2 .
\label{eq:elastic}
\end{equation}
With Born charges $Z_R,Z_F$ in units of $e>0$,
\begin{align}
P_c&=\frac eV\left[Z_Ru_R+Z_Fu_F-(Z_R+Z_F)u_O\right]\nonumber\\
&=\frac eV\left(Z_Rq_R+Z_Fq_F\right).
\label{eq:born}
\end{align}
At fixed strain and zero macroscopic field, the theorem and the minimized energy are
\begin{equation}
\boxed{P_c=-\frac{e\Lambda g}{V}\left(\frac{Z_R}{K_R}-\frac{Z_F}{K_F}\right)}
\label{eq:main}
\end{equation}
\begin{equation}
U_{min}=-\frac{(\Lambda g)^2}{2}\left(\frac1{K_R}+\frac1{K_F}\right).
\label{eq:gain}
\end{equation}

Here $\Lambda=-2hD$, $h=c/4$, and $w(r^2)=-J'(r)/r$. In the iron layer below $R_1$, $D$ is the sum of $w$ over the two $a$-type neighbours (near $(\pm a/2,0)$ in the plane) minus that over the two $b$-type neighbours (near $(0,\pm b/2)$). For small distortion,
\begin{equation}
D\simeq \tfrac12w'(a^2-b^2)+w''(x^2a^4-y^2b^4).
\label{eq:Dsmall}
\end{equation}
The first term is the strain term, the second the rare-earth shift term; $w$ and its derivatives with respect to $s=r^2$ are taken at $\bar s=(a^2+b^2)/8+h^2$.

\subsection{Electric field and electrical boundary}

A field $\mathcal E$ along $c$ adds $-e\mathcal E(Z_Rq_R+Z_Fq_F)$ to the energy per formula unit. The force balance becomes
\begin{equation}
q_R=\frac{-\Lambda g+eZ_R\mathcal E}{K_R},\qquad
q_F=\frac{\Lambda g+eZ_F\mathcal E}{K_F}.
\end{equation}
Inserting these into (\ref{eq:born}) gives $P=P_s+\varepsilon_0\chi\mathcal E$, where $P_s$ is the short-circuit value (\ref{eq:main}) and
\begin{equation}
\chi=\frac{e^2}{\varepsilon_0V}\left(\frac{Z_R^2}{K_R}+\frac{Z_F^2}{K_F}\right).
\end{equation}
The charges enter squared here, so the cations add in $\chi$ although they subtract in $P_s$.

The minimized energy contains the cross term
\begin{equation}
\Lambda g\,e\mathcal E\left(\frac{Z_R}{K_R}-\frac{Z_F}{K_F}\right)=-VP_s\mathcal E .
\end{equation}
A field therefore selects a relative sign of the two staggered spins, with an energy difference $2V|P_s\mathcal E|$ between the two states. This is not a coercive field, because the model contains no barrier or domain-wall motion.

For a uniformly polarized plate normal to $c$, in open circuit and without free charge, the electric displacement is zero. Let $\varepsilon_\infty$ be the electronic permittivity relative to vacuum, and let $P$ denote the lattice part of the polarization. Then $\varepsilon_0\varepsilon_\infty\mathcal E+P=0$. Combining this with $P=P_s+\varepsilon_0\chi\mathcal E$ gives
\begin{equation}
P=P_s-\frac{\chi}{\varepsilon_\infty}P,\qquad
P=\frac{P_s}{1+\chi/\varepsilon_\infty}.
\label{eq:open}
\end{equation}

\subsection{Temperature dependence in mean field}

At rare-earth ordering temperatures far below the iron ordering temperature, set $\sigma_F=1$, and take collinear axes. Let $-\lambda\sigma_R^2/2$ be the mean-field energy of rare-earth order without polar striction. Equation (\ref{eq:gain}) adds $-\kappa\sigma_R^2/2$, with
\begin{equation}
\kappa=(\Lambda S_RS_F)^2\left(\frac1{K_R}+\frac1{K_F}\right).
\label{eq:kappa}
\end{equation}
A spin level $M=-S_R,\ldots,S_R$ then has energy $-(\lambda+\kappa)\sigma_RM/S_R$. Self-consistency requires $\sigma_R=\langle M\rangle/S_R$.

\paragraph{Corollary 2.} The polar striction raises the mean-field ordering temperature by
\begin{equation}
\Delta T=\frac{\kappa(S_R+1)}{3S_Rk_B}.
\label{eq:dT}
\end{equation}

\emph{Proof.} For small $\sigma_R$, expand the Boltzmann factor to first order. Equal weighting of the levels gives $\langle M\rangle_0=0$ and $\langle M^2\rangle_0=S_R(S_R+1)/3$, so
\begin{equation}
\sigma_R=\frac{(\lambda+\kappa)\sigma_R}{k_BT}\,\frac{\langle M^2\rangle_0}{S_R^2}
=\frac{(\lambda+\kappa)(S_R+1)}{3S_Rk_BT}\,\sigma_R .
\end{equation}
A nonzero solution begins at $T_R=(\lambda+\kappa)(S_R+1)/(3S_Rk_B)$. Subtracting the value at $\kappa=0$ gives (\ref{eq:dT}). $\square$

At fixed $\cos\theta$ and $\sigma_F$, the polarization is proportional to $\sigma_R(T)$. It vanishes above $T_R$ at zero field even though iron remains ordered. When $\kappa\ll\lambda$, the transition is driven by the interactions contained in $\lambda$, not by the polar striction, and the polarization follows from the magnetic order.

Just above $T_R$, a field can induce the missing rare-earth order. The quadratic part of the free energy is $\alpha\sigma_R^2/2$, with $\alpha=3S_Rk_B(T-T_R)/(S_R+1)$, because it must vanish at $T_R$ and its entropy part is linear in $T$. If $P_0$ is the fully ordered polarization, the field term is $-VP_0\mathcal E\sigma_R$. Minimization gives $\sigma_R=VP_0\mathcal E/\alpha$, and the polarization $P_0\sigma_R$ adds to the susceptibility
\begin{equation}
\Delta\chi=\frac{VP_0^2}{\varepsilon_0\alpha}
=\frac{(S_R+1)VP_0^2}{3S_R\varepsilon_0k_B(T-T_R)} .
\end{equation}
This mean-field anomaly is a consequence of the same product $\mathbf L_R\cdot\mathbf L_F$.

\subsection{Worked example}

The parameters are rough typical values in the regime of GdFeO$_3$. The spins are $S_R=7/2$ and $S_F=5/2$. The cell has $a=0.535$, $b=0.560$ and $c=0.765$ nm, so $V=0.0573$ nm$^3$; the rare-earth coordinates are $x=-0.015$ and $y=0.065$. The exchange law is $J=J_0(r_0/r)^n$, with $J_0=0.20$ meV, $r_0=0.33$ nm and $n=10$. The lattice has $K_R=400$ and $K_F=1200$ eV/nm$^2$, with $Z_R=4.0$ and $Z_F=3.5$. The exchange and stiffness values are model choices, not fitted constants.

For this law $w=nJ_0r_0^n/r^{n+2}$. The $a$-type distances are 0.3374 and 0.3244 nm; the $b$-type distances are 0.3098 and 0.3698 nm. They give
\begin{align}
D&=(14.092+22.561)-(39.177+4.684)\nonumber\\
&=-7.208\ \mathrm{meV/nm^2}.
\end{align}
The two sums, 36.7 and 43.9 meV/nm$^2$, cancel to a large extent. In the expansion (\ref{eq:Dsmall}), strain contributes $+11.7$ and the rare-earth shift $-21.3$ meV/nm$^2$. Their sum, $-9.6$, has the right sign but exceeds the full $D$ in magnitude by about one third of the full value. The expansion explains the competition; the full distances are needed for the number.

With $h=0.19125$ nm,
\begin{equation}
\Lambda=-2(0.19125)(-7.208)=2.757\ \mathrm{meV/nm}.
\end{equation}
At full collinear order, $g=(7/2)(5/2)=8.75$. The force on the rare earth is $-\Lambda g=-24.1$ meV/nm. It moves the rare earth by $-0.060$ pm and iron by $+0.020$ pm relative to oxygen. Since 1 $e$/nm$^2$ is 16.02 $\mu$C/cm$^2$,
\begin{align}
P_c&=16.02\,\frac{-0.024125}{0.0573}\left(\frac{4.0}{400}-\frac{3.5}{1200}\right)\nonumber\\
&=-0.048\ \mu\mathrm{C/cm^2},
\end{align}
or about $-480\ \mu$C/m$^2$. The sign belongs to the chosen domain and becomes positive when one sublattice is reversed. Solving the force balance with the full distance dependence of $J$ gives $-0.04778\ \mu$C/cm$^2$, equal to the linear formula at the printed precision. At $\theta=60^\circ$ the value is halved.

The energy gain is 0.97 $\mu$eV per formula unit, so $\kappa=1.94\ \mu$eV. By (\ref{eq:dT}) it raises the ordering temperature by about 0.01 K, against an assumed 2.5 K. Using the mean-field order parameter with $T_R=2.5$ K and neglecting this small rise, one finds
\begin{equation}
\begin{array}{c|c|c}
T\ (\mathrm K)&\sigma_R&P_c\ (\mu\mathrm{C/cm^2})\\ \hline
1.0&0.92&-0.044\\
2.0&0.61&-0.029
\end{array}
\end{equation}
At full order and $\mathcal E=0.1$ MV/cm, the energy $V|P_s\mathcal E|$ is 1.7 $\mu$eV per formula unit. The ionic susceptibility is $\chi=15.9$. With $\varepsilon_\infty=5$, equation (\ref{eq:open}) reduces the polarization to $-0.011\ \mu$C/cm$^2$ in open circuit. The electrical boundary condition therefore changes the result by a factor of about four. Further values are in the numerical output below.

\subsection{A larger, staggered force on iron}

Rigid sublattices hide an in-plane force on individual iron ions.

\paragraph{Lemma 3.} To first order in $x$ and $y$, the in-plane exchange force on the iron ion at $F_1$ is
\begin{equation}
f_a=-g\,xa(8w+2w'a^2),\qquad f_b=2g\,w'b^3y .
\label{eq:inplane}
\end{equation}

\emph{Proof.} Let $\mathbf d_j$ point from $F_1$ to its rare-earth neighbour $j$. Differentiating (\ref{eq:exchange}) with respect to the iron position gives $\mathbf f=-g\sum_j\zeta_jw(d_j^2)\mathbf d_j$. The two $R_1$ neighbours have in-plane vectors $((\pm\frac12+x)a,yb)$, and their squared distances vary by $\pm xa^2$ at first order. Their sum is
\begin{equation}
\sum_{R_1}w\mathbf d=\bigl(xa(2w+w'a^2),\,2wyb\bigr).
\end{equation}
The $R_3$ pair has the opposite vector sum and the opposite $\zeta$, so it doubles this result. The $R_2$ pair has vectors $(-xa,(\pm\frac12+y)b)$ and sum $(-2wxa,\,yb(2w+w'b^2))$. It enters with $\zeta=-1$. The $R_4$ pair again doubles the contribution. Adding the four pairs gives
\begin{equation}
\sum_j\zeta_jw\mathbf d_j=\bigl(xa(8w+2w'a^2),\,-2w'b^3y\bigr),
\end{equation}
and multiplication by $-g$ gives (\ref{eq:inplane}). $\square$

This force is of first order in the rare-earth shifts, whereas $\Lambda$ is of second order. In the example its magnitude from the full distances is 167 meV/nm, about seven times the polar force; equation (\ref{eq:inplane}), with $w$ and $w'$ taken at $\bar s$, gives 173 meV/nm. It is staggered: the in-plane forces on the four iron ions add to zero, so the corresponding displacement has no direct in-plane polarization.

With the scalar Born charges used here, it has no direct polarization along $c$ either. In the real crystal, however, inversion is the only site symmetry of iron, and its Born tensor may have off-diagonal elements that link in-plane motion to polarization along $c$. These elements change sign from site to site in the same way as the forces, so the four contributions add. With stiffness $K_F$, an element of 0.3 linking $b$ to $c$ would contribute about a quarter of $|P_c|$ in the example.

The force can also act indirectly. If the stiffness of the in-plane motion equals $K_F$, relaxation raises the ordering temperature by about 0.12 K, roughly twelve times the effect of the polar displacement. This remains small compared with 2.5 K. If, in addition, an elastic cross-constant equal to 10\% of $K_F$ links this motion to the polar iron displacement, $P_c$ changes by 28 to 29\% of its value. The direction of the change depends on the sign of the cross-constant.

\subsection{Sensitivity and the real material}

The near-cancellation in $D$ makes the polarization sensitive to structure and exchange. With all other inputs fixed, changing $y$ from 0.055 to 0.075 changes $P_c$ from $-0.007$ to $-0.098\ \mu$C/cm$^2$. Equation (\ref{eq:Dsmall}) shows the reason: the dominant negative term grows as $y^2$.

Changing $n$ from 6 to 14, again with all other inputs fixed, changes $P_c$ from $-0.005$ to $-0.15\ \mu$C/cm$^2$. For a power law with $p=n/2+1$, one has $w'=-pw/\bar s$ and $w''=p(p+1)w/\bar s^2$. The ratio of the shift term to the strain term therefore grows as $p+1$, which weakens the cancellation at larger $n$. Both terms also grow in size. Of the factor of 28 between $n=6$ and $n=14$, about 4 comes from the growth of the strain term itself and about 7 from the ratio of the full $D$ to that term. At $n=6$ the expansion overestimates $|D|$ by about 80\%.

Three other omissions have smaller effects for these parameters:
\begin{itemize}
\item Extending the same exchange law to pairs within 1.2 nm changes $P_c$ by about 0.1\%.
\item For moments along $a$, with $g$-factor 2, the magnetic dipole force along $c$ is 14\% of the exchange force and has the same sign. It is appreciable because the exchange contributions largely cancel while the dipole ones do not: this force is about 3.3 meV/nm with or without the distortion. It reverses sign for moments along $b$ and nearly vanishes for moments along $c$.
\item Linear spin-wave theory for a nearest-neighbour simple-cubic antiferromagnet reduces the iron spin by about 3\%, and $P_c$ in the same proportion.
\end{itemize}

Exchange through oxygen also depends on bond angles, so part of the reaction force can act on the cage. If a fraction $\phi$ does so, the iron force is $(1-\phi)\Lambda g$, and the bracket in (\ref{eq:main}) becomes $Z_R/K_R-(1-\phi)Z_F/K_F$. At fixed force on the rare earth, $\phi=1/2$ changes the example to $-0.058\ \mu$C/cm$^2$, an increase in magnitude of about 20\%. This does not cover the change that angular exchange would make in $\Lambda$ itself.

A direct elastic spring between the rare earth and iron would add $\tfrac12k(q_R-q_F)^2$ to (\ref{eq:elastic}). Solving the two force balances again divides both displacements, and hence $P_c$, by $1+k(1/K_R+1/K_F)$. With $k=100$ eV/nm$^2$ and the other inputs fixed, the example falls in magnitude by one quarter, to $-0.036\ \mu$C/cm$^2$.

In GdFeO$_3$, the polarization along $c$ at low temperature is roughly 0.1 $\mu$C/cm$^2$, and gadolinium orders near 2.5 K. The model value at full order is about half as large, and its mean-field value at 2 K is under a third. The rounding of the structure matters as well: with $a=0.5349$, $b=0.5611$, $c=0.7669$ nm, $x=-0.0156$ and $y=0.0628$, close to diffraction values, the full-order result falls in magnitude by about a third, to $-0.032\ \mu$C/cm$^2$. With these parameter choices the mechanism gives the observed order of magnitude, but the closeness of the two values is not a test of the model: the changes of $n$ and $y$ made above move the result from less than a tenth of the observed value to about that value or more. Of the inputs, $J_0$, $n$ and the two stiffnesses are the least certain. Real crystals also break the rigid-sublattice and distance-only assumptions. Taken one at a time, the omitted effects estimated above move $P_c$ by up to a few tens of per cent; in combination the change can be larger. The effect of bond angles on $\Lambda$ itself is not estimated. In an uncompensated open-circuit plate, the polarization is also reduced by the factor of about four already found. For a rare earth with a large orbital moment, isotropic spin exchange may itself be inadequate, and the theorem then describes only the isotropic part of the coupling.

\section*{Computed values}
\begin{verbatim}
Rough parameters, regime of GdFeO3
cell a, b, c = 0.535, 0.560, 0.765 nm
R coordinates x, y = -0.015, 0.065 (fractions)
J0 = 0.20 meV at r0 = 0.33 nm, exponent n = 10
spins S_R, S_F = 3.5, 2.5
stiffness K_R, K_F = 400, 1200 eV/nm^2
Born charges Z_R, Z_F = 4.0, 3.5 e; eps_inf = 5.0
volume per formula unit V = 0.05730 nm^3
a-type R-Fe distances = [0.3374 0.3244] nm
b-type R-Fe distances = [0.3098 0.3698] nm
w at a-type neighbours = [14.092 22.561] meV/nm^2
w at b-type neighbours = [39.177  4.684] meV/nm^2
imbalance D = -7.208 meV/nm^2
D strain term = 11.701 meV/nm^2
D R-shift term = -21.300 meV/nm^2
D two-term sum = -9.599 meV/nm^2
striction constant Lam = 2.7572 meV/nm
force on R along c = -24.125 meV/nm
R shift from O cage = -0.06031 pm
Fe shift from O cage = 0.02010 pm
P formula, full order = -0.04778 uC/cm^2
P numerical equilibrium = -0.04778 uC/cm^2
P formula, converted = -477.8 uC/m^2
P at theta = 60 deg = -0.02389 uC/cm^2
striction energy gain = 0.9700 ueV per formula unit
field energy |P|VE at 0.1 MV/cm = 1.7089 ueV
R ordering temperature = 2.50 K (input)
its rise from polar striction = 0.00965 K
T = 1.0 K: sigma_R = 0.9217, P = -0.04404 uC/cm^2
T = 2.0 K: sigma_R = 0.6062, P = -0.02896 uC/cm^2
ionic susceptibility chi = 15.86
P open circuit = -0.01146 uC/cm^2
Neglected effects and sensitivity
P for n = 6: -0.00542 uC/cm^2
P for n = 14: -0.15164 uC/cm^2
P for y = 0.055: -0.00729 uC/cm^2
P for y = 0.075: -0.09759 uC/cm^2
P with pairs to 1.2 nm = -0.04783 uC/cm^2
P, half of reaction on O = -0.05762 uC/cm^2
staggered in-plane Fe force = 166.850 meV/nm
ordering-temperature rise from it = 0.1154 K
|dP/P| if 10% elastic mixing = 0.283
dipole force / exchange force = 0.1370
Fe zero-point spin loss = 0.0783 (3.1 %)
\end{verbatim}
